# Control Variate for the Mean Depth of Implanted Ions: a program that tests the result

```python
"""
Control variate for the mean penetration depth of implanted ions.

Result under test: X is the depth of one history, C a control with known mean
mu_C, rho their correlation. The mean of X - b*(C - mu_C) is unbiased, has its
least variance at b = Cov(X,C)/Var(C), and then needs 1/(1-rho^2) times fewer
histories than the plain mean of X for the same standard error.

Model: 100 keV Si in a random GaN medium. t is the energy transfer divided by
its kinematic maximum gamma*E, with density proportional to t^(-3/2) above
t_min. The mean free path is lambda0*E/E0; electronic stopping is k*sqrt(E).
The control is the depth after K flights of a companion ion with the same
random numbers but no electronic stopping. Units: nm, eV, atomic mass units.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

# ---------- exact enumeration of a two-valued pair with correlation 0.9 ------
outcomes = [(110.0, 70.0, 0.475), (50.0, 30.0, 0.475),
            (110.0, 30.0, 0.025), (50.0, 70.0, 0.025)]


def enumerated_moments(n, b):
    """Mean and variance of the controlled average over every possible sample."""
    first = second = 0.0
    for sample in itertools.product(outcomes, repeat=n):
        probability = np.prod([o[2] for o in sample])
        value = np.mean([o[0] - b * (o[1] - 50.0) for o in sample])
        first += probability * value
        second += probability * (value - 80.0) ** 2
    return first, second - (first - 80.0) ** 2


rho_ideal = 0.9
sigma_x, sigma_c = 30.0, 20.0
b_ideal = rho_ideal * sigma_x / sigma_c
for n in (1, 2, 3):
    best = minimize_scalar(lambda b: enumerated_moments(n, b)[1])
    plain_variance = enumerated_moments(n, 0.0)[1]
    assert abs(best.x - b_ideal) < 1e-5
    assert abs(best.fun - sigma_x**2 * (1 - rho_ideal**2) / n) < 1e-7
    assert abs(plain_variance - sigma_x**2 / n) < 1e-8
    assert abs(enumerated_moments(n, 0.7)[0] - 80.0) < 1e-10
    assert abs(enumerated_moments(n, 2 * b_ideal)[1] - plain_variance) < 1e-8
    assert enumerated_moments(n, 2.1 * b_ideal)[1] > plain_variance
    assert enumerated_moments(n, -0.1 * b_ideal)[1] > plain_variance
enumerated_gain = plain_variance / best.fun
enumerated_penalty = enumerated_moments(3, 1.1 * b_ideal)[1] / best.fun - 1
odds = rho_ideal**2 / (1 - rho_ideal**2)
assert abs(enumerated_penalty - 0.1**2 * odds) < 1e-7

# ---------- ion and target ---------------------------------------------------
E0 = 1.0e5
z_ion, m_ion = 14, 27.98
z_target = np.array([31, 7])          # Ga, N
m_target = np.array([69.72, 14.01])
density_g_cm3 = 6.15
t_min = 1.0e-3
n_collisions = 200

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # e^2, eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9      # nm
pairs = density_g_cm3 / m_target.sum() * const.N_A * 1e-21   # GaN pairs per nm^3
gamma = 4 * m_ion * m_target / (m_ion + m_target) ** 2
mass_ratio = m_ion / m_target
z_sum = z_ion ** (2 / 3) + z_target ** (2 / 3)
screening = 0.8853 * bohr / np.sqrt(z_sum)
strength = (np.pi / 2 * 0.327 * screening * np.sqrt(mass_ratio)
            * 2 * z_ion * z_target * coulomb)                # eV nm^2
sigma_E0 = 2 * strength / (E0 * np.sqrt(gamma)) * (t_min**-0.5 - 1)
lambda0 = 1 / (pairs * sigma_E0.sum())
p_gallium = sigma_E0[0] / sigma_E0.sum()
nuclear_stopping = pairs * np.sum(2 * strength * np.sqrt(gamma))
speed_ratio = (np.sqrt(2 * E0 * const.e / (m_ion * const.atomic_mass))
               / (const.alpha * const.c))
electronic_E0 = pairs * np.sum(8 * np.pi * coulomb * bohr * z_ion ** (7 / 6)
                               * z_target / z_sum**1.5) * speed_ratio
k_el = electronic_E0 / np.sqrt(E0)


def lab_cosine(t, ratio):
    """Cosine of the ion's laboratory deflection; ratio = ion mass/atom mass."""
    cos_cm = 1 - 2 * t
    return (ratio + cos_cm) / np.sqrt(1 + 2 * ratio * cos_cm + ratio**2)


def flight(energy, xi):
    """Length of a flight and energy at its end, for exponential variate xi."""
    y = 0.5 * lambda0 / E0 * k_el * xi * np.sqrt(energy)
    return lambda0 / E0 * energy * xi / (1 + y), energy / (1 + y) ** 2


# Kinematics from adding velocity vectors (initial ion speed = 1).
for i in range(2):
    for t in (0.002, 0.3, 0.8):
        angle = 2 * np.arcsin(np.sqrt(t))
        v_center = m_ion / (m_ion + m_target[i])
        v_final = np.array([v_center + (1 - v_center) * np.cos(angle),
                            (1 - v_center) * np.sin(angle)])
        assert abs(v_final @ v_final - (1 - gamma[i] * t)) < 1e-12
        assert abs(v_final[0] / np.linalg.norm(v_final)
                   - lab_cosine(t, mass_ratio[i])) < 1e-12

# Flight formula from direct integration of energy loss and collision count.
length, energy_end = flight(E0, 1.7)
path = solve_ivp(lambda s, w: [-k_el * np.sqrt(w[0]), E0 / (lambda0 * w[0])],
                 (0, length), [E0, 0.0], rtol=1e-10, atol=1e-10)
assert abs(path.y[0, -1] / energy_end - 1) < 1e-7
assert abs(path.y[1, -1] - 1.7) < 1e-7

# Nuclear stopping of the simulated collisions, from the transfer integral.
transfer_integral = sum(
    pairs * strength[i] / np.sqrt(E0)
    * quad(lambda T: T**-0.5, t_min * gamma[i] * E0, gamma[i] * E0)[0]
    for i in range(2))
assert abs(transfer_integral / (nuclear_stopping * (1 - np.sqrt(t_min))) - 1) < 1e-6

# Mean factor per collision, by quadrature over the transfer distribution.
norm = 2 * (t_min**-0.5 - 1)
species_factor = [quad(lambda t: t**-1.5 / norm * (1 - gamma[i] * t)
                       * lab_cosine(t, mass_ratio[i]), t_min, 1, limit=200)[0]
                  for i in range(2)]
q_factor = p_gallium * species_factor[0] + (1 - p_gallium) * species_factor[1]


def simulate(n, rng, saved_flights):
    """Final depths, controls after the listed flights, energies, surface flags."""
    energy = np.full(n, E0)
    cosine = np.ones(n)
    depth = np.zeros(n)
    control = np.zeros(n)
    companion_energy = np.ones(n)      # as a fraction of E0
    crossed = np.zeros(n, dtype=bool)
    saved = []
    wanted = set(saved_flights)
    for step in range(1, n_collisions + 1):
        xi = rng.standard_exponential(n)
        distance, energy = flight(energy, xi)
        depth += distance * cosine
        crossed |= depth < 0
        if step <= max(saved_flights):
            control += lambda0 * companion_energy * xi * cosine
            if step in wanted:
                saved.append(control.copy())
        t = (t_min**-0.5 - rng.random(n) * (t_min**-0.5 - 1)) ** -2
        gallium = rng.random(n) < p_gallium
        kept = 1 - np.where(gallium, gamma[0], gamma[1]) * t
        cos_lab = lab_cosine(t, np.where(gallium, mass_ratio[0], mass_ratio[1]))
        energy = energy * kept
        companion_energy *= kept
        sines = np.sqrt(np.maximum(0, (1 - cosine**2) * (1 - cos_lab**2)))
        cosine = cosine * cos_lab + sines * np.cos(2 * np.pi * rng.random(n))
        cosine = np.clip(cosine, -1, 1)
    return depth, np.array(saved), energy, crossed


# ---------- pilot run: choose the control and its coefficient ----------------
rng = np.random.default_rng(2718)
n_pilot, n_production = 10000, 300000
x_pilot, c_pilot, _, _ = simulate(n_pilot, rng, range(1, n_collisions + 1))
rho_by_flights = np.array([np.corrcoef(x_pilot, c)[0, 1] for c in c_pilot])
K = int(np.argmin(abs(rho_by_flights - 0.9))) + 1
pilot_cov = np.cov(x_pilot, c_pilot[K - 1])
b_pilot = pilot_cov[0, 1] / pilot_cov[1, 1]
rho_pilot = rho_by_flights[K - 1]

# ---------- independent production run ---------------------------------------
x, saved, energy_left, crossed = simulate(n_production, rng, [K])
c = saved[0]
mu_c = lambda0 * (1 - q_factor**K) / (1 - q_factor)
rho = np.corrcoef(x, c)[0, 1]
sd_x, sd_c = x.std(ddof=1), c.std(ddof=1)
controlled = x - b_pilot * (c - mu_c)
assert abs(rho - 0.9) < 0.02
assert abs(c.mean() - mu_c) < 4 * sd_c / np.sqrt(n_production)


def batch_means(values, size):
    count = len(values) // size
    return values[:count * size].reshape(count, size).mean(axis=1)


size_plain = 100
size_control = int(round(size_plain * (1 - rho_pilot**2)))
error_plain = batch_means(x, size_plain).std(ddof=1)
error_control = batch_means(controlled, size_control).std(ddof=1)
# Sampling noise of this ratio is near 2 percent, plus rounding of batch size.
assert abs(error_control / error_plain - 1) < 0.08
x_batches, c_batches = batch_means(x, size_plain), batch_means(c, size_plain)
b_scan = minimize_scalar(lambda b: np.var(x_batches - b * (c_batches - mu_c))).x
# Sampling noise of the scanned minimum is near 1 percent.
assert abs(b_scan / b_pilot - 1) < 0.05

target_error = 0.1
histories_plain = sd_x**2 / target_error**2
histories_control = controlled.var(ddof=1) / target_error**2
assert abs(histories_plain / histories_control * (1 - rho**2) - 1) < 0.01

# ---------- size of what the model leaves out --------------------------------
def universal_stopping(energy):
    a_u = 0.8854 * bohr / (z_ion**0.23 + z_target**0.23)
    eps = (a_u * m_target * energy
           / (z_ion * z_target * coulomb * (m_ion + m_target)))
    reduced = np.log(1 + 1.1383 * eps) / (
        2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * np.sqrt(eps)))
    return pairs * np.sum(4 * np.pi * a_u * z_ion * z_target * coulomb
                          * m_ion / (m_ion + m_target) * reduced)


channel_limit = quad(lambda e: 1 / (k_el * np.sqrt(e)), 0, E0)[0]
path_left = energy_left.mean() / transfer_integral
assert path_left < 0.02 * x.mean()

print("IDEAL CASE, correlation 0.9")
print(f"variance left, fraction: {1 - rho_ideal**2:.4f}")
print(f"fewer histories, formula: {1 / (1 - rho_ideal**2):.4f} times")
print(f"fewer histories, enumeration: {enumerated_gain:.4f} times")
print(f"standard error at equal histories: {np.sqrt(1 - rho_ideal**2):.4f} of plain")
print(f"enumerated pair: sd of X {sigma_x:.0f} nm, sd of C {sigma_c:.0f} nm")
print(f"enumerated pair: best coefficient {b_ideal:.4f}")
print(f"variance penalty, coefficient 10% off: {100 * enumerated_penalty:.2f} %")
print(f"break-even extra time per history: {odds:.3f} of plain time")
print("MODEL, Si into GaN")
print(f"ion energy: {E0 / 1e3:.0f} keV")
print(f"GaN density (rough): {density_g_cm3:.2f} g/cm3")
print(f"smallest transfer fraction t_min: {t_min:.4f}")
print(f"collisions followed per history: {n_collisions}")
print(f"mean free path at start: {lambda0:.3f} nm")
print(f"share of collisions with Ga: {p_gallium:.4f}")
print(f"nuclear stopping: {nuclear_stopping:.1f} eV/nm")
print(f"electronic stopping at start: {electronic_E0:.1f} eV/nm")
print(f"mean factor q per collision: {q_factor:.5f}")
print("PILOT RUN")
print(f"pilot histories: {n_pilot}")
for flights in (1, 5, 10, 20, 40, 80, 200):
    print(f"correlation, control of {flights} flights: {rho_by_flights[flights-1]:.3f}")
print(f"chosen number of flights K: {K}")
print(f"pilot correlation: {rho_pilot:.4f}")
print(f"pilot coefficient b: {b_pilot:.4f}")
print("PRODUCTION RUN")
print(f"production histories: {n_production}")
print(f"known control mean: {mu_c:.3f} nm")
print(f"sampled control mean: {c.mean():.3f} nm")
print(f"sd of depth: {sd_x:.3f} nm")
print(f"sd of control: {sd_c:.3f} nm")
print(f"correlation: {rho:.4f}")
print(f"coefficient at scanned minimum: {b_scan:.4f}")
print(f"plain mean depth: {x.mean():.3f} nm")
print(f"plain standard error: {sd_x / np.sqrt(n_production):.4f} nm")
print(f"controlled mean depth: {controlled.mean():.3f} nm")
print(f"controlled standard error: {controlled.std(ddof=1) / np.sqrt(n_production):.4f} nm")
print(f"batch error, plain, {size_plain} histories: {error_plain:.3f} nm")
print(f"batch error, controlled, {size_control} histories: {error_control:.3f} nm")
print(f"target standard error: {target_error:.1f} nm")
print(f"plain histories needed: {histories_plain:.0f}")
print(f"controlled histories needed: {histories_control:.0f}")
print(f"fewer histories in example: {histories_plain / histories_control:.3f} times")
print("NEGLECTED EFFECTS")
print(f"nuclear stopping below t_min: {100 * (1 - transfer_integral / nuclear_stopping):.2f} %")
for energy in (E0, E0 / 10, E0 / 100):
    print(f"universal/power-law stopping, {energy / 1e3:.0f} keV: "
          f"{universal_stopping(energy) / nuclear_stopping:.3f}")
print(f"mean energy left at end: {energy_left.mean():.1f} eV")
print(f"path left at end, upper estimate: {path_left:.3f} nm")
print(f"histories that cross the surface: {100 * crossed.mean():.2f} %")
print(f"depth limit, perfect channelling: {channel_limit:.1f} nm")
print("all tests passed")
```

Output:

```
IDEAL CASE, correlation 0.9
variance left, fraction: 0.1900
fewer histories, formula: 5.2632 times
fewer histories, enumeration: 5.2632 times
standard error at equal histories: 0.4359 of plain
enumerated pair: sd of X 30 nm, sd of C 20 nm
enumerated pair: best coefficient 1.3500
variance penalty, coefficient 10% off: 4.26 %
break-even extra time per history: 4.263 of plain time
MODEL, Si into GaN
ion energy: 100 keV
GaN density (rough): 6.15 g/cm3
smallest transfer fraction t_min: 0.0010
collisions followed per history: 200
mean free path at start: 4.277 nm
share of collisions with Ga: 0.6167
nuclear stopping: 645.1 eV/nm
electronic stopping at start: 517.0 eV/nm
mean factor q per collision: 0.95546
PILOT RUN
pilot histories: 10000
correlation, control of 1 flights: 0.101
correlation, control of 5 flights: 0.318
correlation, control of 10 flights: 0.533
correlation, control of 20 flights: 0.784
correlation, control of 40 flights: 0.943
correlation, control of 80 flights: 0.988
correlation, control of 200 flights: 0.982
chosen number of flights K: 31
pilot correlation: 0.8989
pilot coefficient b: 0.9141
PRODUCTION RUN
production histories: 300000
known control mean: 72.644 nm
sampled control mean: 72.785 nm
sd of depth: 33.197 nm
sd of control: 32.571 nm
correlation: 0.8988
coefficient at scanned minimum: 0.9157
plain mean depth: 69.455 nm
plain standard error: 0.0606 nm
controlled mean depth: 69.326 nm
controlled standard error: 0.0266 nm
batch error, plain, 100 histories: 3.347 nm
batch error, controlled, 19 histories: 3.392 nm
target standard error: 0.1 nm
plain histories needed: 110207
controlled histories needed: 21174
fewer histories in example: 5.205 times
NEGLECTED EFFECTS
nuclear stopping below t_min: 3.16 %
universal/power-law stopping, 100 keV: 0.764
universal/power-law stopping, 10 keV: 0.985
universal/power-law stopping, 1 keV: 0.600
mean energy left at end: 123.3 eV
path left at end, upper estimate: 0.197 nm
histories that cross the surface: 1.94 %
depth limit, perfect channelling: 386.9 nm
all tests passed
```
